**Intrinsic film stress without a temperature change**

The program examines $\sigma=M[(\delta-w)/L-e]$, the mean in-plane stress of a film grown and measured at one temperature. Here $M$ is the biaxial modulus, $\delta$ the mean closed gap, $w$ the inserted boundary thickness, $L$ the grain size and $e$ the defect expansion; tension is positive. Finite-element assertions confirm the mean stress for a closed wedge gap with random internal expansion, and a cohesive-interface model reproduces the sliding-base coalescence threshold within 1%. A master equation with detailed balance confirms the compressive insertion limit, the weak-drive relaxation law and the change of sign of the layer stress between slow and fast growth, all for a uniformly strained layer free to slide on the one below. A relaxed pair-potential crystal asserts that an interstitial, alone or with the volume of a vacancy added, expands the lattice; its interstitial volume, 3.4 atomic volumes in the 108-site cell, is well above the 1.5 chosen for the copper example. Bilayer equilibrium confirms the wafer-curvature formula within 0.2%. For the chosen parameters the linear law gives layers added after coalescence a stress of −0.098 GPa in slow growth, 0.329 GPa in fast growth and −0.065 GPa in fast growth with bombardment. These values are film means only if the part formed before coalescence is negligibly thin. If the 20 nm islands keep the coalescence stress of 0.394 GPa, the slowly grown 50 nm film averages about +0.10 GPa.

## Program and output

```python
# Result under test: a film grown and measured at one temperature can be stressed.
# Mean in-plane stress = M * ((closed gap - inserted width)/L - expansion),
# M = E/(1-nu), L = grain size; tension is positive.
# Insertion drives a surface layer towards -dmu/Omega, where dmu is the adatom
# excess chemical potential and Omega the atomic volume. Retained interstitials
# (fraction c, relaxation volume v) give the expansion c*v/(3*Omega).
# Internal units: nm, GPa, s; energy GPa nm^3 = 1e-18 J; GPa nm = J/m^2.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve, expm_multiply

# Rounded material data and illustrative process parameters
E, nu = 130.0, 0.34
M = E / (1 - nu)
a_cu = 0.361
omega = a_cu**3 / 4
layer = a_cu / np.sqrt(3)
L, h_island, h_film = 50.0, 20.0, 50.0
mean_gap = 0.10
gamma_s, gamma_gb = 1.8, 0.6
gain = 2 * gamma_s - gamma_gb
T = 300.0
kT = sc.k * T * 1e18
eV = sc.e * 1e18
dmu = 0.010 * eV
attempt = 100.0
slow, fast = 0.05, 1.0
flux_ratio, retained = 0.10, 0.04
relax_volume = 1.5


def island(n, top_gap, bottom_gap, bonded, expansion):
    """Quarter of a square island, trilinear finite elements.
    Returns mean stress (xx, yy, zz, yz, xz, xy) and full-island energy
    (the energy is meaningful only for zero expansion)."""
    size = np.array([L / 2 / n, L / 2 / n, h_island / n])
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    C = np.diag([2 * mu] * 3 + [mu] * 3)
    C[:3, :3] += lam
    iso = np.array([1., 1., 1., 0., 0., 0.])
    corners = np.array(list(itertools.product((0, 1), repeat=3)))
    signs = 2 * corners - 1
    K = np.zeros((24, 24))
    load = np.zeros(24)
    B_mean = np.zeros((6, 24))
    weight = np.prod(size) / 8
    for xi in itertools.product((-1 / np.sqrt(3), 1 / np.sqrt(3)), repeat=3):
        f = 1 + signs * np.array(xi)
        B = np.zeros((6, 24))
        for q in range(8):
            g = np.array([signs[q, i] * np.prod(np.delete(f[q], i))
                          / 8 * 2 / size[i] for i in range(3)])
            B[:, 3*q:3*q+3] = [[g[0], 0, 0], [0, g[1], 0], [0, 0, g[2]],
                               [0, g[2], g[1]], [g[2], 0, g[0]],
                               [g[1], g[0], 0]]
        K += B.T @ C @ B * weight
        load += B.T @ C @ iso * weight
        B_mean += B / 8
    ids = np.arange((n + 1)**3).reshape(n + 1, n + 1, n + 1)
    cells = np.array(list(itertools.product(range(n), repeat=3)))
    nodes = np.array([[ids[tuple(c + q)] for q in corners] for c in cells])
    dof = (3 * nodes[:, :, None] + np.arange(3)).reshape(len(cells), 24)
    size_all = 3 * ids.size
    rows = np.repeat(dof, 24, axis=1).ravel()
    cols = np.tile(dof, (1, 24)).ravel()
    A = coo_matrix((np.tile(K.ravel(), len(cells)), (rows, cols)),
                   shape=(size_all, size_all)).tocsr()
    force = np.zeros(size_all)
    np.add.at(force, dof, expansion[:, None] * load)
    u = np.zeros(size_all)
    fixed = np.zeros(size_all, bool)
    gap = bottom_gap + (top_gap - bottom_gap) * np.linspace(0, 1, n + 1)
    for axis in (0, 1):
        near = np.take(ids, 0, axis=axis)
        far = np.take(ids, n, axis=axis)
        fixed[3 * near + axis] = True
        fixed[3 * far + axis] = True
        u[3 * far + axis] = gap[None, :] / 2
    base = ids[:, :, 0]
    fixed[3 * base + 2] = True
    if bonded:
        for axis in (0, 1):
            fixed[3 * base + axis] = True
            u[3 * base + axis] = 0
    free = ~fixed
    rhs = force - A @ u
    u[free] = spsolve(A[free][:, free].tocsc(), rhs[free])
    strain = np.mean(u[dof] @ B_mean.T, axis=0)
    stress = C @ (strain - expansion.mean() * iso)
    return stress, 4 * 0.5 * u @ (A @ u)


# Mean-stress theorem on uneven fields, and elastic energy of a sliding island
rng = np.random.default_rng(4)
random_e = rng.uniform(0, 0.003, 6**3)
stress, _ = island(6, 2 * mean_gap, 0, True, random_e)
expected = M * (mean_gap / L - random_e.mean())
assert np.allclose(stress[:2], expected, atol=1e-8)
assert abs(stress[2]) < 1e-8
ideal_energy = M * (mean_gap / L)**2 * L**2 * h_island
_, sliding_energy = island(4, mean_gap, mean_gap, False, np.zeros(4**3))
assert np.isclose(sliding_energy, ideal_energy, rtol=1e-8)
s_coal, energy6 = island(6, 2 * mean_gap, 0, True, np.zeros(6**3))
_, energy9 = island(9, 2 * mean_gap, 0, True, np.zeros(9**3))
assert abs(energy6 / energy9 - 1) < 0.05  # finite mesh
bond_factor = energy9 / ideal_energy
assert bond_factor > 1
sigma_T = M * mean_gap / L
assert np.isclose(s_coal[0], sigma_T, rtol=1e-8)

# Coalescence threshold from a separate cohesive interface law
sigma_max = np.sqrt(2 * gain * M / L)
gap_max = L * sigma_max / M


def closed_minus_open(gap):
    decay = 20.0  # inverse nm

    def energy(opening):
        bond = -gain * (2 * np.exp(-decay * opening)
                        - np.exp(-2 * decay * opening))
        return M * (gap - opening)**2 + 2 * L * bond
    closed = minimize_scalar(energy, bounds=(-0.02, 0.034), method='bounded')
    opened = minimize_scalar(energy, bounds=(gap / 2, gap * 1.05),
                             method='bounded')
    return closed.fun - opened.fun


gap_numeric = brentq(closed_minus_open, 0.7 * gap_max, 1.3 * gap_max)
assert abs(gap_numeric / gap_max - 1) < 0.01  # finite interface stiffness

# Boundary insertion: master equation from discrete energy differences
volume = L**2 * layer
sigma_C = -dmu / omega
tau = 2 * volume * kT / (M * omega**2 * attempt)


def master_stress(start_strain, potential, time):
    number = np.arange(-150, 500)
    strain = start_strain - number * omega / (2 * volume)
    energy = volume * M * strain**2 - number * potential
    step = np.diff(energy)
    enter = attempt * np.exp(-step / (2 * kT))
    leave = attempt * np.exp(step / (2 * kT))
    loss = np.r_[enter, 0] + np.r_[0, leave]
    A = diags([enter, -loss, leave], [-1, 0, 1], format='csc')
    p = expm_multiply(A * time, (number == 0).astype(float))
    assert abs(p.sum() - 1) < 1e-7
    return M * (p @ strain)


def layer_stress(rate):
    return sigma_C + (sigma_T - sigma_C) * np.exp(-layer / (rate * tau))


assert abs(master_stress(mean_gap / L, dmu, 10 * tau) - sigma_C) < 2e-4
weak_start, weak_end = sigma_T / 10, sigma_C / 10
weak_law = weak_end + (weak_start - weak_end) * np.exp(-1)
weak_master = master_stress(mean_gap / L / 10, dmu / 10, tau)
assert abs(weak_master - weak_law) < 0.01 * (weak_start - weak_end)
sigma_slow, sigma_fast = layer_stress(slow), layer_stress(fast)
master_slow = master_stress(mean_gap / L, dmu, layer / slow)
master_fast = master_stress(mean_gap / L, dmu, layer / fast)
assert master_slow < 0 < master_fast
rate_zero = layer / (tau * np.log((sigma_T - sigma_C) / -sigma_C))
master_zero = master_stress(mean_gap / L, dmu, layer / rate_zero)
assert abs(master_zero) < 0.03  # nonlinear rates at finite drive


# Point defects in a relaxed fcc crystal with a tapered Morse pair potential
def pair_crystal(pos, box):
    d = pos[:, None] - pos[None, :]
    d -= box * np.round(d / box)
    r = np.sqrt((d**2).sum(axis=2))
    np.fill_diagonal(r, 10.0)
    cutoff = 1.95
    x = np.maximum(1 - (r / cutoff)**2, 0)
    q = np.exp(-6 * (r - 1))
    phi = q**2 - 2 * q
    slope = -12 * (q**2 - q) * x**3 - 6 * r / cutoff**2 * x**2 * phi
    grad = (slope[:, :, None] * d / r[:, :, None]).sum(axis=1)
    pressure = -0.5 * (slope * r).sum() / (3 * box**3)
    return 0.5 * (phi * x**3).sum(), grad, pressure


basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = np.array([np.array(c) + b for c in
                  itertools.product(range(3), repeat=3) for b in basis])
a_pair = brentq(lambda a: pair_crystal(a * sites, 3 * a)[2], 1.31, 1.45)
ds = 1e-4
p_plus = pair_crystal(a_pair * (1 + ds) * sites, 3 * a_pair * (1 + ds))[2]
p_minus = pair_crystal(a_pair * (1 - ds) * sites, 3 * a_pair * (1 - ds))[2]
bulk = -(p_plus - p_minus) / (6 * ds)


def defect_volume(positions):
    box = 3 * a_pair
    start = positions * a_pair + rng.normal(0, 0.01, positions.shape)

    def objective(x):
        energy, grad, _ = pair_crystal(x.reshape(-1, 3), box)
        return energy, grad.ravel()
    result = minimize(objective, start.ravel(), jac=True, method='L-BFGS-B',
                      options={'maxiter': 1500, 'ftol': 1e-12, 'gtol': 1e-5})
    _, grad, pressure = pair_crystal(result.x.reshape(-1, 3), box)
    assert np.max(np.abs(grad)) < 0.01
    return len(sites) * pressure / bulk


v_interstitial = defect_volume(np.vstack([sites, [0.5, 0.5, 0.5]]))
v_vacancy = defect_volume(sites[1:])
assert bulk > 0 and v_interstitial > 0
assert v_interstitial + v_vacancy > 0

fraction = flux_ratio * retained
expansion = fraction * relax_volume / 3
sigma_B = -M * expansion
sigma_total = sigma_fast + sigma_B
fraction_zero = 3 * sigma_fast / (M * relax_volume)
bombarded, _ = island(4, 0, 0, True, np.full(4**3, expansion))
assert np.isclose(bombarded[0], sigma_B, rtol=1e-8)

# Wafer curvature: thin-film formula against force and moment equilibrium
M_sub, h_sub = 180.0, 5e5


def curvature(stress):
    return 6 * stress * h_film / (M_sub * h_sub**2) * 1e9


z0, z1 = h_sub / 2, h_sub / 2 + h_film
I0, I1, I2 = h_film, (z1**2 - z0**2) / 2, (z1**3 - z0**3) / 3
matrix = np.array([[M_sub * h_sub + M * I0, M * I1],
                   [M * I1, M_sub * h_sub**3 / 12 + M * I2]])
matrix_scale = np.array([1, 1 / h_sub])
scaled = matrix * matrix_scale[:, None] * matrix_scale[None, :]
answer = np.linalg.solve(scaled, -sigma_fast * np.array([I0, I1])
                         * matrix_scale)
bilayer_curvature = -answer[1] / h_sub * 1e9
assert abs(bilayer_curvature / curvature(sigma_fast) - 1) < 0.002


# Elastic anisotropy, computed from the full stiffness tensor
def biaxial_modulus(c11, c12, c44, direction):
    I = np.eye(3)
    C = (c12 * np.einsum('ij,kl->ijkl', I, I)
         + c44 * (np.einsum('ik,jl->ijkl', I, I)
                  + np.einsum('il,jk->ijkl', I, I)))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    plane = I - np.outer(n, n)
    traction = np.einsum('ijkl,kl,j->i', C, plane, n)
    acoustic = np.einsum('ijkl,j,l->ik', C, n, n)
    g = -np.linalg.solve(acoustic, traction)
    strain = plane + (np.outer(n, g) + np.outer(g, n)) / 2
    return np.einsum('ijkl,kl,ij->', C, strain, plane) / 2


shear = E / (2 * (1 + nu))
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
assert np.isclose(biaxial_modulus(lame + 2 * shear, lame, shear, [1, 2, 3]), M)
c11, c12, c44 = 170.0, 120.0, 75.0
M100 = biaxial_modulus(c11, c12, c44, [1, 0, 0])
M111 = biaxial_modulus(c11, c12, c44, [1, 1, 1])

# Other neglected effects
delta_alpha, warming = 14e-6, 10.0
thermal_equivalent = sigma_T / (M * delta_alpha)
thermal_stress = M * delta_alpha * warming
surface_stress = 1.0
burgers = a_cu / np.sqrt(2)
normal = np.ones(3) / np.sqrt(3)
slip_normal = np.array([1, 1, -1]) / np.sqrt(3)
slips = np.array([[1, -1, 0], [1, 0, 1], [0, 1, 1]]) / np.sqrt(2)
assert np.allclose(slips @ slip_normal, 0)
schmid = np.max(np.abs((slips @ normal) * (slip_normal @ normal)))
sin_phi = np.sqrt(1 - (normal @ slip_normal)**2)
yield_estimate = (sin_phi / schmid * shear * burgers
                  * np.log(h_film / burgers)
                  / (4 * np.pi * (1 - nu) * h_film))


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Young modulus', E, 'GPa')
show('Poisson ratio', nu)
show('biaxial modulus M', M, 'GPa')
show('lattice constant', a_cu, 'nm')
show('atomic volume', omega, 'nm^3')
show('layer height d', layer, 'nm')
show('grain size L', L, 'nm')
show('island height / film thickness', h_island / h_film)
show('film thickness', h_film, 'nm')
show('mean closed gap', mean_gap, 'nm')
show('coalescence strain', mean_gap / L)
show('coalescence stress', sigma_T, 'GPa')
show('surface energy', gamma_s, 'J/m^2')
show('boundary energy', gamma_gb, 'J/m^2')
show('energy gain Gamma', gain, 'J/m^2')
show('sliding-base gap ceiling', gap_max, 'nm')
show('cohesive-model gap ceiling', gap_numeric, 'nm')
show('sliding-base stress ceiling', sigma_max, 'GPa')
show('bonded wedge / sliding uniform-gap energy', bond_factor, digits=3)
show('bonded-base stress ceiling', sigma_max / np.sqrt(bond_factor), 'GPa', 3)
show('temperature', T, 'K')
show('excess chemical potential', dmu / eV, 'eV')
show('insertion limit', sigma_C, 'GPa')
show('insertion frequency', attempt, '1/s')
show('relaxation time', tau, 's')
show('slow growth rate', slow, 'nm/s')
show('slow stress, linear law', sigma_slow, 'GPa')
show('slow stress, master equation', master_slow, 'GPa')
show('fast growth rate', fast, 'nm/s')
show('fast stress, linear law', sigma_fast, 'GPa')
show('fast stress, master equation', master_fast, 'GPa')
show('zero-stress rate, linear law', rate_zero, 'nm/s')
show('master stress at that rate', master_zero, 'GPa')
show('energetic particles per film atom', flux_ratio)
show('retained defects per particle', retained)
show('retained interstitial fraction', fraction)
show('chosen relaxation volume / Omega', relax_volume)
show('pair-model interstitial volume / Omega', v_interstitial, digits=3)
show('pair-model vacancy volume / Omega', v_vacancy, digits=3)
show('bombardment expansion', expansion)
show('bombardment stress', sigma_B, 'GPa')
show('fast plus bombardment stress', sigma_total, 'GPa')
show('cancelling interstitial fraction', fraction_zero)
show('substrate modulus', M_sub, 'GPa')
show('substrate thickness', h_sub * 1e-6, 'mm')
show('curvature at uniform fast stress', curvature(sigma_fast), '1/m')
show('curvature at uniform bombarded stress', curvature(sigma_total), '1/m')
show('Cu stiffness C11', c11, 'GPa')
show('Cu stiffness C12', c12, 'GPa')
show('Cu stiffness C44', c44, 'GPa')
show('(100) biaxial modulus', M100, 'GPa')
show('(111) biaxial modulus', M111, 'GPa')
show('expansion mismatch', delta_alpha, '1/K')
show('cooling equal to coalescence', thermal_equivalent, 'K')
show('growth warming considered', warming, 'K')
show('stress from that warming', thermal_stress, 'GPa')
show('surface stress considered', surface_stress, 'N/m')
show('surface stress / thickness', surface_stress / h_film, 'GPa')
show('dislocation-motion estimate, wide grains', yield_estimate, 'GPa', 3)
print('tests ok')
```

Output:

```
Young modulus: 130 GPa
Poisson ratio: 0.34
biaxial modulus M: 197 GPa
lattice constant: 0.361 nm
atomic volume: 0.01176 nm^3
layer height d: 0.2084 nm
grain size L: 50 nm
island height / film thickness: 0.4
film thickness: 50 nm
mean closed gap: 0.1 nm
coalescence strain: 0.002
coalescence stress: 0.3939 GPa
surface energy: 1.8 J/m^2
boundary energy: 0.6 J/m^2
energy gain Gamma: 3 J/m^2
sliding-base gap ceiling: 1.234 nm
cohesive-model gap ceiling: 1.235 nm
sliding-base stress ceiling: 4.862 GPa
bonded wedge / sliding uniform-gap energy: 1.55
bonded-base stress ceiling: 3.9 GPa
temperature: 300 K
excess chemical potential: 0.01 eV
insertion limit: -0.1362 GPa
insertion frequency: 100 1/s
relaxation time: 1.584 s
slow growth rate: 0.05 nm/s
slow stress, linear law: -0.09806 GPa
slow stress, master equation: -0.09967 GPa
fast growth rate: 1 nm/s
fast stress, linear law: 0.3286 GPa
fast stress, master equation: 0.3236 GPa
zero-stress rate, linear law: 0.09682 nm/s
master stress at that rate: -0.005532 GPa
energetic particles per film atom: 0.1
retained defects per particle: 0.04
retained interstitial fraction: 0.004
chosen relaxation volume / Omega: 1.5
pair-model interstitial volume / Omega: 3.36
pair-model vacancy volume / Omega: -0.00776
bombardment expansion: 0.002
bombardment stress: -0.3939 GPa
fast plus bombardment stress: -0.06536 GPa
cancelling interstitial fraction: 0.003336
substrate modulus: 180 GPa
substrate thickness: 0.5 mm
curvature at uniform fast stress: 0.002191 1/m
curvature at uniform bombarded stress: -0.0004357 1/m
Cu stiffness C11: 170 GPa
Cu stiffness C12: 120 GPa
Cu stiffness C44: 75 GPa
(100) biaxial modulus: 120.6 GPa
(111) biaxial modulus: 259.9 GPa
expansion mismatch: 1.4e-05 1/K
cooling equal to coalescence: 142.9 K
growth warming considered: 10 K
stress from that warming: 0.02758 GPa
surface stress considered: 1 N/m
surface stress / thickness: 0.02 GPa
dislocation-motion estimate, wide grains: 0.546 GPa
tests ok
```
